# Microwave-induced resistance oscillations from the inelastic mechanism, part 2

Microwaves \(E\cos\omega t\) along \(x\) irradiate a two-dimensional electron gas in a weak perpendicular field \(B\). We seek its longitudinal dc resistivity \(\rho\) (conductivity \(\sigma\)), with a weak dc field \(E_{dc}\) also along \(x\). Formulas are in SI form.

Electrons have charge \(-e\), mass \(m\), density \(n=\nu_0E_F\), zero-field density of states \(\nu_0\), Fermi wavevector \(k_F\), velocity \(v_F\) and temperature \(T\). Also \(\omega_c=eB/m\), \(\rho_D=m/(ne^2\tau_{tr})\), and \(\omega_c\tau_{tr}\gg1\).

For scattering angle \(\varphi\), \(\langle A\rangle\) is the zero-field impurity scattering rate weighted by \(A\), averaged over initial direction:
\[
\langle1\rangle=\frac1{\tau_q},\qquad \langle1-\cos\varphi\rangle=\frac1{\tau_{tr}} .
\]
A wavevector change \(\mathbf q\), with \(q^2=2k_F^2(1-\cos\varphi)\), moves the orbit centre by \(\Delta X=-\ell^2q_y\), \(\ell^2=\hbar/eB\).

For Lorentzian Landau levels, the relative density of states is
\[
\tilde\nu=\frac{1-\delta^2}{1+2\delta\cos\theta+\delta^2}=1-2\delta\cos\theta+O(\delta^2),
\]
with \(\theta=2\pi\varepsilon/\hbar\omega_c\) and \(\delta=e^{-\pi/(\omega_c\tau_q)}\). From part (b),
\[
\frac{\rho}{\rho_D}=\frac{\sigma}{\sigma_D}=\int d\varepsilon\,\tilde\nu^2\left(-\frac{\partial f}{\partial\varepsilon}\right).
\]

The forced motion has complex amplitude \(\boldsymbol\xi\), with \(\xi_y=\frac{i\omega_c}{\omega}\xi_x\). Collisions absorbing \(l\) photons have weight \(J_l^2(|\mathbf q\cdot\boldsymbol\xi|)\), where \(J_l\) is a Bessel function. The one-photon rate, from these sidebands or equally from Drude absorption, is
\[
W=\frac{k_F^2}{4\tau_{tr}}\left(\frac{eE}{m}\right)^2\frac{\omega^2+\omega_c^2}{\omega^2(\omega^2-\omega_c^2)^2}.
\]
The absorbed power per unit area is \(\nu_0W(\hbar\omega)^2\).

Inelastic collisions restore a Fermi function \(f_T\) in a time \(\tau_{in}\). The kinetic equation is
\[
W\sum_\pm\tilde\nu(\varepsilon\pm\hbar\omega)\,[f(\varepsilon\pm\hbar\omega)-f(\varepsilon)]=\frac{f(\varepsilon)-f_T(\varepsilon)}{\tau_{in}} .
\]
For \(2\pi^2k_BT\gg\hbar\omega_c\) (the smooth-distribution condition), \(f=F(\varepsilon)+\mathrm{Re}\,[\phi(\varepsilon)e^{i\theta}]\), with \(F\) and \(\phi\) smooth on the scale \(\hbar\omega_c\). With \(\alpha=2\pi\omega/\omega_c\) and
\[
P=4W\tau_{in}=\frac{\tau_{in}}{\tau_{tr}}k_F^2|\boldsymbol\xi|^2,
\]
part (f) found, for \(\Phi=\int\phi\,d\varepsilon\),
\[
\Phi=\frac{i\,\delta P\hbar\omega\sin\alpha}{1+P\sin^2(\alpha/2)} .
\]

### (g) The resistivity

*Find \(\rho/\rho_D\) to order \(\delta^2\).*

**Solution.** The smooth distribution sees the energy average of \(\tilde\nu^2\). The oscillation \(-2\delta\cos\theta\) has mean square \(2\delta^2\), so this part contributes \(1+2\delta^2\). A smooth change of \(F\) of order \(\delta^2\) vanishes at both ends of the energy axis, so its derivative integrates to zero.

For the oscillating part, integrate by parts:
\[
-\int\tilde\nu^2\frac{\partial}{\partial\varepsilon}\mathrm{Re}(\phi e^{i\theta})\,d\varepsilon
=\int\frac{d\tilde\nu^2}{d\varepsilon}\,\mathrm{Re}(\phi e^{i\theta})\,d\varepsilon .
\]

To leading order \(\tilde\nu^2=1-4\delta\cos\theta\), whose derivative is \((8\pi\delta/\hbar\omega_c)\sin\theta\). Also \(\mathrm{Re}(\phi e^{i\theta})=\mathrm{Re}\,\phi\cos\theta-\mathrm{Im}\,\phi\sin\theta\). The average of \(\sin^2\theta\) is \(1/2\), and that of \(\sin\theta\cos\theta\) is zero. The contribution is
\[
-\frac{4\pi\delta}{\hbar\omega_c}\,\mathrm{Im}\,\Phi
=-\frac{2\delta^2P\alpha\sin\alpha}{1+P\sin^2(\alpha/2)} .
\]

Therefore
\[
\boxed{\frac{\rho}{\rho_D}=1+2\delta^2\left[1-\frac{P\alpha\sin\alpha}{1+P\sin^2(\alpha/2)}\right]}
\]

The kinetic equation was also solved on an energy grid with the full Lorentzian density of states. The runs used \(\delta=0.01\), \(k_BT/\hbar\omega_c=1\) and 3, \(P=0.05\) and 2, and six ratios \(\omega/\omega_c\) from 0.7 to 3.5. The largest deviation of the photoinduced part from the formula was \(2.2\times10^{-4}\), measured relative to \(2\delta^2P\alpha\).

### (h) Sign, nodes, extrema and saturation

*When does the photoresistance follow \(-\sin(2\pi\omega/\omega_c)\,\delta^2\tau_{in}\)? Where are its nodes and extrema, and what happens at high power?*

**Solution.** For \(P\ll1\) the photoinduced change is
\[
\frac{\Delta\rho}{\rho_D}=-2\delta^2P\,\frac{2\pi\omega}{\omega_c}\sin\frac{2\pi\omega}{\omega_c},\qquad P\propto\tau_{in}E^2 .
\]

The quoted dependence holds in this limit, with the additional factor \(\omega/\omega_c\) and the magnetic-field dependence of \(P\). The change vanishes at integer and half-integer \(\omega/\omega_c\).

The sign follows from the distribution. At \(\omega/\omega_c=N+\tfrac14\), with \(N\) a positive integer, \(\sin\alpha=1\) and the oscillating part of \(f\) is proportional to \(-\sin\theta\). This puts extra electrons just above each level centre, \(\theta=\pi\), and removes electrons just below it. The slope \(-\partial f/\partial\varepsilon\) is reduced where \(\tilde\nu^2\) is largest, so the resistivity falls. At \(N-\tfrac14\) the signs are reversed and it rises.

The extrema at fixed \(\omega\) are displaced from these quarter positions, because the prefactors also vary with field. Let \(r=\omega/\omega_c\). Then \(\delta^2=e^{-2\pi r/(\omega\tau_q)}\), and \(P\propto p(r)=r^2(r^2+1)/(r^2-1)^2\). Setting the derivative of \(\ln|\Delta\rho|\) to zero for \(P\ll1\) gives
\[
2\pi\cot2\pi r=\frac{2\pi}{\omega\tau_q}-\frac1r-\frac{d\ln p}{dr},
\]
\[
\frac{d\ln p}{dr}=\frac2r+\frac{2r}{r^2+1}-\frac{4r}{r^2-1}.
\]

For \(\omega\tau_q=2\pi\), the value in the example below, the right side at \(r=3.25\) is \(1-0.31+0.18=0.87\). Hence \(\cot2\pi r=0.14\), which places the minimum near \(r=3.23\). The full formula with the example's parameters gives 3.226.

At high power the denominator matters. Near an integer, set \(\alpha=2\pi N+x\) with \(|x|\ll1\):
\[
\frac{\Delta\rho}{\rho_D}\approx-2\delta^2\alpha\,\frac{Px}{1+Px^2/4}.
\]

For \(P\gg1\) the extrema lie at \(x=\pm2/\sqrt P\) and have magnitude \(2\delta^2\alpha\sqrt P\). They move towards the integers and grow as the field amplitude \(E\), as long as \(\tau_{in}\) stays fixed and one-photon processes dominate. The second condition is safe when \(k_F^2|\boldsymbol\xi|^2=P\tau_{tr}/\tau_{in}\) is small, so \(P\gg1\) then requires \(\tau_{in}\gg\tau_{tr}\). In the example below \(\tau_{in}\approx2\tau_{tr}\), and multiphoton corrections would already be appreciable at \(P\approx4\).

If the predicted \(\rho\) becomes negative, so does \(\sigma\). Charge fluctuations then grow instead of relaxing, and the assumption of a uniform state fails.

### (i) The competing displacement mechanism

*Photon-assisted jumps also carry dc current directly, even when \(f\) stays smooth. Estimate their contribution relative to the inelastic one.*

**Solution.** A jump \(\Delta X\) with \(l\) absorbed photons changes the kinetic energy by \(l\hbar\omega-eE_{dc}\Delta X\). For an energy change \(\Omega\), the net number of transitions is proportional to
\[
K(\Omega)=\int d\varepsilon\,\tilde\nu(\varepsilon)\tilde\nu(\varepsilon+\Omega)[f(\varepsilon)-f(\varepsilon+\Omega)]
=\Omega\left[1+2\delta^2\cos\frac{2\pi\Omega}{\hbar\omega_c}\right].
\]

The second form holds for smooth \(f\), to order \(\delta^2\). Pairing each jump with its reverse gives the current density
\[
j=-\frac{e\nu_0}{2}\sum_l\left\langle J_l^2\,\Delta X\,K(l\hbar\omega-eE_{dc}\Delta X)\right\rangle .
\]

The term of zeroth order in \(E_{dc}\) is odd in \(\mathbf q\) and vanishes on averaging. The linear term is
\[
\sigma=\frac{e^2\nu_0}{2}\sum_l\langle J_l^2\Delta X^2\rangle K'(l\hbar\omega),\qquad
K'(\pm\hbar\omega)=1+2\delta^2(\cos\alpha-\alpha\sin\alpha).
\]

The weights \(J_0^2\approx1-z^2/2\) and \(J_{\pm1}^2\approx z^2/4\), with \(z=|\mathbf q\cdot\boldsymbol\xi|\), give the relative change
\[
\delta^2M(\cos\alpha-1-\alpha\sin\alpha),\qquad
M=\frac{\langle\Delta X^2|\mathbf q\cdot\boldsymbol\xi|^2\rangle}{\langle\Delta X^2\rangle}.
\]

Now average over the direction of the dc field. This replaces \(\Delta X^2\) by \(\ell^4q^2/2\), so \(M=|\boldsymbol\xi|^2\langle q^4\rangle/(2\langle q^2\rangle)\). With \(G=\langle(1-\cos\varphi)^2\rangle\) we have \(\langle q^4\rangle=4k_F^4G\), and therefore \(M=k_F^2|\boldsymbol\xi|^2\tau_{tr}G\). For \(P\ll1\), the ratio of the two \(\alpha\sin\alpha\) terms is
\[
\frac{M}{2P}=\frac{\tau_{tr}^2G}{2\tau_{in}} .
\]

For isotropic scattering \(G=3/(2\tau_{tr})\), and the ratio is \(3\tau_{tr}/(4\tau_{in})\). Smooth disorder favours small angles and makes \(G\) smaller at given \(\tau_{tr}\). The inelastic mechanism dominates when this ratio is small.

### (j) A GaAs quantum well

*Evaluate the effect for rough typical values: \(m=0.067\,m_e\), density \(3\times10^{11}\ \mathrm{cm^{-2}}\), mobility \(3\times10^6\ \mathrm{cm^2/Vs}\), \(\tau_q=10\) ps, frequency 100 GHz, in-plane field amplitude 1 V/cm and electron temperature 2 K.*

**Solution.** These inputs give \(E_F=10.72\) meV, \(\tau_{tr}=114\) ps and \(\rho_D=6.94\ \Omega\) per square. For electron–electron collisions we use the phase-space estimate \(\tau_{in}\approx\hbar E_F/(k_BT)^2\), good to order of magnitude. With \(k_BT=0.1723\) meV it gives 238 ps. The estimate applies within about \(k_BT\) of the Fermi energy. The photon energy here is \(2.4\,k_BT\), and electrons further from the Fermi energy relax faster, so a single \(\tau_{in}\) is a simplification. The digits are kept only so that the arithmetic can be followed.

Take \(\omega/\omega_c=3.25\), which corresponds to \(B\approx74\) mT. Then \(\delta=e^{-1.625}=0.197\) and \(2\delta^2=0.0775\). The photon rate is \(W=2.435\times10^7\ \mathrm{s^{-1}}\), so
\[
P=4(2.435\times10^7)(238\times10^{-12})=0.023 .
\]

With \(\alpha=20.4\) and \(\sin\alpha=1\),
\[
\frac{\Delta\rho}{\rho_D}=-\frac{0.0775\times0.023\times20.4}{1+0.023/2}=-0.036 .
\]

The resistivity falls by 3.6% of \(\rho_D\), or \(0.25\ \Omega\) per square. The neighbouring maximum, at \(\omega/\omega_c=2.73\), is a rise of 5.7% by the same formula. With the self-consistent level widths described below, the rise at this ratio is about 4.3%, and the maximum moves to \(\omega/\omega_c\approx2.80\), where it is about 4.6%.

Several neglected effects can be sized at \(\omega/\omega_c=3.25\):

- **Higher orders in \(\delta\).** The grid solution with Lorentzian levels gives \(-3.73\%\) instead of \(-3.62\%\), a relative change of about 3%. This size depends on the assumed level shape. If the level width is instead found self-consistently from the density of states (the self-consistent Born approximation), the same \(\delta\) gives about \(-2.9\%\) at \(\omega/\omega_c=3.25\), and the minimum moves to \(\omega/\omega_c\approx3.14\), where it is about \(-3.5\%\). In that approximation gaps open between the levels once \(\omega_c\tau_q>\pi/2\), and here \(\omega_c\tau_q=1.93\). By this criterion the example lies somewhat beyond the overlapping-level regime, and its result is an estimate.
- **Displacement mechanism.** The ratio in part (i) is 0.36 if isotropic scatterers set \(\tau_{tr}\), while additional scattering through very small angles shortens \(\tau_q\) to 10 ps and hardly affects \(\tau_{tr}\). It is 0.10 for a smooth-disorder model in which the \(k\)th angular harmonic of the scattering rate is proportional to \(1/(1+\chi k^2)\), with \(\chi\) fixed by \(\tau_q/\tau_{tr}\).
- **Shubnikov–de Haas oscillations.** Their thermal factor is about \(10^{-10}\), so the smooth-distribution condition is well satisfied.
- **Heating.** Each electron absorbs about 390 eV/s, from \(W(\hbar\omega)^2/E_F\), and holds about 4.6 μeV of thermal energy, from \(\pi^2(k_BT)^2/6E_F\). The lattice must remove this energy within about 12 ns to keep the electrons at 2 K. The lattice must be colder than 2 K, by an amount not calculated here.
- **Screening.** Take the electrons as a thin sheet at the surface of a thick crystal of refractive index 3.6, with the wave at normal incidence and impurity friction neglected. The current in the sheet then divides the resonant circular component of the field by \(\sqrt{1+s^2}\), compared with the field without electrons. Here \(s=Z_0ne^2/[m(\omega-\omega_c)(1+3.6)]=0.238\), with \(Z_0=1/(\epsilon_0c)\), so this component loses 2.7% of its amplitude. The signal calculated above takes 1 V/cm as the field acting on the electrons. If 1 V/cm is instead the field without the electrons, the weak-power signal, which goes as the square of the field, is about 4.5% smaller. This includes the smaller loss of the other component.

The displacement mechanism acts for any kind of disorder, so the purely inelastic result is incomplete. For these parameters, the two disorder models above add 10% to 36% to the \(\alpha\sin\alpha\) term when averaged over the direction of the dc field. With the dc field along the microwave field, as in parts (b) and (c), the averaged ratio is multiplied by \((\omega^2+3\omega_c^2)/[2(\omega^2+\omega_c^2)]=0.59\), and the addition is 6% to 21%. The larger uncertainty is \(\tau_{in}\): at this low power the inelastic signal is nearly proportional to it, and the displacement ratio is inversely proportional to it. The phase-space estimate omits a logarithmic factor. The golden-rule electron–electron rate with random-phase screening, for an ideal sheet at zero magnetic field and without exchange, gives a lifetime of about 65 ps at the Fermi energy, and about 50 ps when averaged over the energies within \(\hbar\omega\) of it. With the latter value the inelastic signal is about \(-0.8\%\) and the direction-averaged ratios become about 0.46 and 1.7. The example therefore does not settle which mechanism dominates. With \(\delta\), \(\tau_{tr}\) and \(E\) held fixed, the estimate \(\tau_{in}\propto T^{-2}\) makes the weak-power inelastic signal fall as \(T^{-2}\). This applies for \(k_BT\gg\hbar\omega\) and up to logarithms. At \(\hbar\omega=2.4\,k_BT\) the energy-averaged lifetime above varies more slowly, roughly as \(T^{-1.6}\) near 2 K. The numerical output lists the remaining values. The program's function `response` is written for a charge \(+e\). This reverses the sense of rotation but leaves the conductivity \(\sigma_{xx}\) and the averaged photon rates unchanged.

## Calculated quantities

```
GRID TESTS
largest scaled error of formula, d=0.01: 2.2e-04
photo-signal factor when d doubles: 4.001
photo-signal factor when tau_in doubles: 1.996
INPUTS (rough typical GaAs well)
mass: 0.067 m_e; density: 3.0e+11 cm^-2
mobility: 3.0e+06 cm^2/Vs; tau_q: 10 ps
frequency: 100 GHz; field in plane: 1.0 V/cm
electron temperature: 2.0 K
DERIVED
Fermi energy: 10.72 meV; Fermi velocity: 2.372e+05 m/s
photon energy: 0.4136 meV; kT: 0.1723 meV
tau_tr: 114.3 ps; tau_in estimate: 238 ps
Drude resistivity: 6.935 ohm per square
w/wc   B(mT)   Dingle d   P        (rho-rho_dark)/rho_D (%)
2.75   87.04   0.2528   0.02605   5.680
3.00   79.78   0.2231   0.02436   0.000
3.25   73.65   0.1969   0.02314   -3.622
3.50   68.39   0.1738   0.02222   -0.000
3.75   63.83   0.1534   0.02150   2.358
AT w/wc = 3.25
cyclotron energy: 0.1273 meV; wc*tau_tr: 22.1
dark correction 2d^2: 7.75 %
photo change, weak-power law: -3.664 %
photo change, with saturation: -3.622 %
resistivity change: -0.2512 ohm per square
photon rate W from sidebands: 2.4313e+07 1/s
photon rate W from Drude absorption: 2.4343e+07 1/s
photon rate W from closed formula: 2.4351e+07 1/s
EXTREMA OF THE PHOTO CHANGE
maximum: w/wc = 2.728, B = 87.73 mT, 5.733 %
minimum: w/wc = 3.226, B = 74.19 mT, -3.663 %
NEGLECTED EFFECTS AT w/wc = 3.25
photo change, all orders in d (Lorentzian levels): -3.729 %
displacement/inelastic, smooth disorder: 0.100
displacement/inelastic, sharp disorder: 0.361
thermal factor of Shubnikov-de Haas term: 1.3e-10
Shubnikov-de Haas amplitude 4d*factor: 1.0e-10
absorbed power per electron: 389 eV/s
thermal energy per electron: 4.56 micro-eV
cooling time needed (energy/power): 11.7 ns
refractive index used for screening: 3.6
screening loss, resonant circular part: 2.7 %
```
